# Closed-system boundary conditions and state count in contact block reduction: test program

```python
"""Contact block reduction (CBR) for an open device, tested at full and truncated spectrum.

Result under test: with closed-device eigenpairs (eps, vec), contact amplitudes amp and
g = amp diag(1/(E-eps)) amp^T, the open contact Green function is G = (1 - g Sigma)^-1 g
and T = sum Gamma_R |G_RL|^2 Gamma_L.  Complete spectrum: any Hermitian closure is exact.
Truncated spectrum: Neumann closure converges at a number of states that settles as the
mesh is refined.  Dirichlet closure needs nearly the whole band on the fine single-mode
chain; in the wire at a = 1.2 nm half of the states are enough.
Symbols: a mesh spacing, t = hbar^2/(2 m a^2), lam = exp(i k a) lead phase per cell,
Sigma = -t lam (Dirichlet) or t - t lam (Neumann), Gamma = -2 Im Sigma.
'static' means: the omitted states are replaced by their sum at one reference energy.
Energies in eV and lengths in nm inside the program.
"""
import numpy as np
from scipy import constants as sc
from scipy import sparse
from scipy.linalg import eigh, eigh_tridiagonal, solve_banded
from scipy.sparse.linalg import splu, eigsh

MASS = 0.067                      # rough GaAs conduction-band mass, in electron masses
HB2M = sc.hbar**2 / (2 * MASS * sc.m_e) / sc.e * 1e18      # eV nm^2
LENGTH, WIDTH = 60.0, 30.0
E_FERMI, E_REF = 0.040, -0.020
CLOSURES = ("Neumann", "Dirichlet")


def lead_phase(energy, offset, t):
    """Outgoing or decaying lead factor per cell, and Gamma."""
    c = 1 - (energy - offset) / (2 * t)
    s = np.sqrt(np.abs(1 - c**2))
    is_open = np.abs(c) <= 1
    return np.where(is_open, c + 1j * s, c - s), np.where(is_open, 2 * t * s, 0.0)


# ---------------------------------------------------------------- one-dimensional chain
CHAIN_E = np.linspace(0.020, 0.060, 9)
CHAIN_V, CHAIN_X, CHAIN_S = 0.040, 24.0, 4.0


def chain_recursion(potential, t):
    """Transmission from the wavefunction, carried from the right lead to the left."""
    lam, _ = lead_phase(CHAIN_E, 0.0, t)
    right, here = np.ones_like(lam), 1 / lam
    for v in potential[::-1]:
        right, here = here, (2 + (v - CHAIN_E) / t) * here - right
    incoming = (right - here / lam) / (lam - 1 / lam)
    return 1 / np.abs(incoming)**2


def chain_direct_g(diag, t, energy):
    """Contact block of the closed resolvent by a linear solve, without eigenstates."""
    n = len(diag)
    band = np.full((3, n), t)
    band[1] = energy - diag
    rhs = np.zeros((n, 2))
    rhs[0, 0] = rhs[-1, 1] = 1
    return solve_banded((1, 1), band, rhs)[[0, -1]]


def study_chain(n):
    a = LENGTH / n
    t = HB2M / a**2
    x = (np.arange(n) + 0.5) * a
    v = CHAIN_V * np.exp(-(x - CHAIN_X)**2 / (2 * CHAIN_S**2))
    reference = chain_recursion(v, t)
    out = {"T": reference, "t": t}
    for closure in CLOSURES:
        shift = t if closure == "Neumann" else 0.0
        diag = 2 * t + v
        diag[[0, -1]] -= shift
        eps, vec = eigh_tridiagonal(diag, np.full(n - 1, -t))
        amp = vec[[0, -1]]
        pairs = (amp[:, None, :] * amp[None, :, :]).transpose(2, 0, 1)
        static = chain_direct_g(diag, t, E_REF) - np.cumsum(
            pairs / (E_REF - eps)[:, None, None], axis=0)
        for label, extra in (("", 0.0), ("+static", static)):
            trans = []
            for energy in CHAIN_E:
                lam, gamma = lead_phase(energy, 0.0, t)
                g = np.cumsum(pairs / (energy - eps)[:, None, None], axis=0) + extra
                green = np.linalg.solve(np.eye(2) - g * (shift - t * lam), g + 0j)
                trans.append(gamma**2 * np.abs(green[:, 1, 0])**2)
            trans = np.array(trans)
            out[closure + label] = trans
            out["err " + closure + label] = np.abs(trans - reference[:, None]).max(axis=0)
        g_sum = np.cumsum(pairs[:, 0, 0] / (E_FERMI - eps))
        out["tail " + closure] = t * (chain_direct_g(diag, t, E_FERMI)[0, 0] - g_sum)
    return out


def states_needed(error, tolerance):
    """Smallest number of states from which on the error stays below the tolerance."""
    bad = np.nonzero(error > tolerance)[0]
    return int(bad[-1]) + 2 if len(bad) else 1


N_COARSE, N_FINE = 1000, 2000
coarse, fine = study_chain(N_COARSE), study_chain(N_FINE)
for closure in CLOSURES:          # complete spectrum against wavefunction recursion
    assert coarse["err " + closure][-1] < 1e-5
    assert fine["err " + closure][-1] < 1e-5

tails = {}
for m in (80, 1000):              # omitted part of g against the closed-form band integrals
    th_n = (m - 0.5) * np.pi / N_FINE
    th_d = (m + 0.5) * np.pi / (N_FINE + 1)
    law_n = -(2 / np.tan(th_n / 2) - (np.pi - th_n)) / (2 * np.pi)
    law_d = -(1 - (th_d + np.sin(th_d)) / np.pi)
    tails[m] = (fine["tail Neumann"][m - 1], law_n, fine["tail Dirichlet"][m - 1], law_d)
    # the laws neglect E and the potential against the omitted energies: below one per cent
    assert abs(tails[m][0] / law_n - 1) < 0.01
    assert abs(tails[m][2] / law_d - 1) < 0.01

KINDS = ("Neumann", "Dirichlet", "Neumann+static", "Dirichlet+static")
order = {k: np.log2(fine["err " + k][59] / fine["err " + k][119]) for k in KINDS}
# finite-M and finite-mesh corrections shift the leading exponents by some tenths
assert 0.7 < order["Neumann"] < 1.5
assert 0.7 < order["Dirichlet+static"] < 1.5
assert 2.6 < order["Neumann+static"] < 3.5
need_c = {k: states_needed(coarse["err " + k], 0.02) for k in KINDS}
need_f = {k: states_needed(fine["err " + k], 0.02) for k in KINDS}
assert need_f["Neumann"] / need_c["Neumann"] < 1.5
assert need_f["Dirichlet"] / need_c["Dirichlet"] > 1.8
M_FIXED = 12
mesh_power = np.median(np.log2(coarse["Dirichlet"][:, M_FIXED - 1]
                               / fine["Dirichlet"][:, M_FIXED - 1]))
assert abs(mesh_power - 4) < 0.3


# ---------------------------------------------------------------- two-dimensional wire
WIRE_E = np.linspace(0.030, 0.054, 9)
V_SCAT, S_SCAT = 0.080, 5.0
CENTRES = ((20.0, 10.0), (40.0, 19.0))


def build_wire(a):
    nx, ny = round(LENGTH / a), round(WIDTH / a) - 1
    t = HB2M / a**2

    def second_difference(n):
        return sparse.diags([-t, 2 * t, -t], [-1, 0, 1], shape=(n, n))

    x = (np.arange(nx) + 0.5)[:, None] * a
    y = (np.arange(ny) + 1.0)[None, :] * a
    v = sum(V_SCAT * np.exp(-((x - cx)**2 + (y - cy)**2) / (2 * S_SCAT**2))
            for cx, cy in CENTRES)
    h = (sparse.kron(second_difference(nx), sparse.eye(ny))
         + sparse.kron(sparse.eye(nx), second_difference(ny)) + sparse.diags(v.ravel()))
    m = np.arange(1, ny + 1)
    chi = np.sqrt(2 / (ny + 1)) * np.sin(np.pi * np.outer(m, m) / (ny + 1))
    offset = 2 * t * (1 - np.cos(np.pi * m / (ny + 1)))
    first, last = np.zeros((nx, 1)), np.zeros((nx, 1))
    first[0] = last[-1] = 1
    left = sparse.csc_matrix(sparse.kron(sparse.csc_matrix(first), chi))
    right = sparse.csc_matrix(sparse.kron(sparse.csc_matrix(last), chi))
    ends = sparse.kron(sparse.diags((first + last).ravel()), sparse.eye(ny))
    return {"a": a, "t": t, "ny": ny, "offset": offset, "left": left, "right": right,
            "contacts": sparse.hstack([left, right]).tocsc(),
            "H": {"Dirichlet": h.tocsc(), "Neumann": (h - t * ends).tocsc()}}


def wave_matching(w, energy):
    """Solve for the wave and all reflected and transmitted amplitudes explicitly."""
    t, ny = w["t"], w["ny"]
    lam, gamma = lead_phase(energy, w["offset"], t)
    size = w["H"]["Dirichlet"].shape[0]
    back = -sparse.diags(1 / lam)
    matrix = sparse.bmat([
        [energy * sparse.eye(size) - w["H"]["Dirichlet"], t * w["left"], t * w["right"]],
        [w["left"].T, back, None],
        [w["right"].T, None, back]]).tocsc().astype(complex)
    modes = np.nonzero(gamma > 0)[0]
    rhs = np.zeros((size + 2 * ny, len(modes)), complex)
    for col, n in enumerate(modes):
        rhs[:size, col] = -t * w["left"][:, [n]].toarray().ravel()
        rhs[size + n, col] = lam[n]
    sol = splu(matrix).solve(rhs)
    sent = np.abs(sol[size + ny:])**2
    total = sum((gamma * sent[:, c]).sum() / gamma[n] for c, n in enumerate(modes))
    return total, sol[:size]


def spectrum(w, closure, count=None):
    h = w["H"][closure]
    if count is None:
        eps, vec = eigh(h.toarray())
    else:
        start = np.random.default_rng(1).standard_normal(h.shape[0])
        eps, vec = eigsh(h, k=count, sigma=E_REF, which="LM", v0=start)
        rank = np.argsort(eps)
        eps, vec = eps[rank], vec[:, rank]
    return {"eps": eps, "vec": vec, "amp": w["contacts"].T @ vec,
            "shift": w["t"] if closure == "Neumann" else 0.0}


def static_block(w, closure):
    h = w["H"][closure]
    solver = splu((E_REF * sparse.eye(h.shape[0]) - h).tocsc())
    return w["contacts"].T @ solver.solve(w["contacts"].toarray())


def cbr(w, sp, energy, m, g_ref=None):
    """Transmission, contact Green function, closed block, Sigma, Gamma with m states."""
    eps, amp = sp["eps"][:m], sp["amp"][:, :m]
    g = (amp / (energy - eps)) @ amp.T
    if g_ref is not None:
        g = g + g_ref - (amp / (E_REF - eps)) @ amp.T
    lam, gamma = lead_phase(energy, w["offset"], w["t"])
    sigma = np.tile(sp["shift"] - w["t"] * lam, 2)
    green = np.linalg.solve(np.eye(len(sigma)) - g * sigma[None, :], g + 0j)
    ny = w["ny"]
    trans = gamma @ np.abs(green[ny:, :ny])**2 @ gamma
    return trans, green, g, sigma, gamma


def scattering_state(w, sp, energy, m, mode=0):
    _, _, g, sigma, gamma = cbr(w, sp, energy, m)
    lam, _ = lead_phase(energy, w["offset"], w["t"])
    g_dc = (sp["vec"][:, :m] / (energy - sp["eps"][:m])) @ sp["amp"][:, :m].T
    open_dc = np.linalg.solve((np.eye(len(sigma)) - sigma[:, None] * g).T, g_dc.T + 0j).T
    return 1j * gamma[mode] * lam[mode] * open_dc[:, mode]


wire = build_wire(1.2)
spec = {c: spectrum(wire, c) for c in CLOSURES}
g_static = {c: static_block(wire, c) for c in CLOSURES}
n_all = len(spec["Neumann"]["eps"])
exact_T = np.array([wave_matching(wire, e)[0] for e in WIRE_E])
M_LIST = (30, 60, 120, 240, 600, n_all)
errors = {}
for m in M_LIST:
    for c in CLOSURES:
        plain = np.array([cbr(wire, spec[c], e, m)[0] for e in WIRE_E])
        fixed = np.array([cbr(wire, spec[c], e, m, g_static[c])[0] for e in WIRE_E])
        errors[m, c] = np.abs(plain - exact_T).max()
        errors[m, c + "+static"] = np.abs(fixed - exact_T).max()
for c in CLOSURES:
    assert errors[n_all, c] < 1e-7
assert errors[120, "Neumann"] < 0.5 * errors[120, "Dirichlet"]
assert errors[120, "Neumann+static"] < 0.05
assert errors[120, "Dirichlet+static"] < errors[120, "Dirichlet"]

# the scattering matrix stays unitary although the truncated transmission is wrong
_, green, _, _, gamma = cbr(wire, spec["Dirichlet"], E_FERMI, 60)
root = np.sqrt(np.tile(gamma, 2))
keep = root > 0
smat = (-np.eye(len(root)) + 1j * root[:, None] * green * root[None, :])[np.ix_(keep, keep)]
unitarity = np.abs(smat @ smat.conj().T - np.eye(keep.sum())).max()
assert unitarity < 1e-9

# wave inside the device against wave matching
T_fermi, waves = wave_matching(wire, E_FERMI)
density = np.abs(waves[:, 0])**2
density_error = {}
for c in CLOSURES:
    full_wave = scattering_state(wire, spec[c], E_FERMI, n_all)
    assert np.abs(full_wave - waves[:, 0]).max() < 1e-7
    part = np.abs(scattering_state(wire, spec[c], E_FERMI, 120))**2
    density_error[c] = np.linalg.norm(part - density) / np.linalg.norm(density)

# halved mesh, same number of states
wire2 = build_wire(0.6)
exact_T2 = np.array([wave_matching(wire2, e)[0] for e in WIRE_E])
mesh_T, mesh_err = {}, {}
for c in CLOSURES:
    sp2 = spectrum(wire2, c, 60)
    t_fine = np.array([cbr(wire2, sp2, e, 60)[0] for e in WIRE_E])
    t_coarse = np.array([cbr(wire, spec[c], e, 60)[0] for e in WIRE_E])
    mesh_T[c] = (t_coarse.mean(), t_fine.mean())
    mesh_err[c] = np.abs(t_fine - exact_T2).max()
assert mesh_T["Dirichlet"][1] < mesh_T["Dirichlet"][0]
assert 0.5 < mesh_err["Neumann"] / errors[60, "Neumann"] < 2
T_fermi2 = wave_matching(wire2, E_FERMI)[0]

# ---------------------------------------------------------------- size of neglected effects
def thermal_T(kelvin):
    kt = sc.k * kelvin / sc.e
    u = np.linspace(-14, 14, 113)
    values = [cbr(wire, spec["Neumann"], E_FERMI + kt * s, n_all)[0] for s in u]
    return np.sum(np.array(values) / (4 * np.cosh(u / 2)**2)) * (u[1] - u[0])


GAP, EPS_R = 1.5, 12.9            # rough GaAs gap in eV and static permittivity
shift_np = (1 - MASS)**2 / GAP * E_FERMI**2
shift_c = sc.e / (4 * np.pi * sc.epsilon_0 * EPS_R * LENGTH * 1e-9)
T_np = wave_matching(wire, E_FERMI + shift_np)[0]
T_c = [wave_matching(wire, E_FERMI + s * shift_c)[0] for s in (-1, 1)]
k_f = np.sqrt(E_FERMI / HB2M)
MOBILITY = {"cold": 1e5, "room": 8e3}                       # rough, cm^2/Vs
path = {n: sc.hbar * k_f * 1e9 * mu * 1e-4 / sc.e * 1e9 for n, mu in MOBILITY.items()}
g0 = 2 * sc.e**2 / sc.h * 1e6

# ---------------------------------------------------------------- printed results
print(f"hbar^2/2m = {HB2M:.4f} eV nm^2 (mass {MASS}); E_ref = {E_REF*1e3:.0f} meV")
print(f"CHAIN: length {LENGTH:.0f} nm, barrier {CHAIN_V*1e3:.0f} meV at {CHAIN_X:.0f} nm,"
      f" sigma {CHAIN_S:.0f} nm")
print(f"energies {CHAIN_E[0]*1e3:.0f} to {CHAIN_E[-1]*1e3:.0f} meV, {len(CHAIN_E)} points;"
      f" T at 40 meV = {fine['T'][4]:.4f}")
print(f"meshes: {N_COARSE} sites (a={LENGTH/N_COARSE:.3f} nm),"
      f" {N_FINE} sites (a={LENGTH/N_FINE:.3f} nm)")
for m, (tn, ln, td, ld) in tails.items():
    print(f"t*missing g, M={m}: Neumann {tn:.4f} (law {ln:.4f}),"
          f" Dirichlet {td:.4f} (law {ld:.4f})")
for k in KINDS:
    print(f"{k}: states for error<0.02: {need_c[k]} coarse, {need_f[k]} fine;"
          f" order M 60-120: {order[k]:.2f}")
for k in KINDS:
    print(f"{k}: max|dT| fine chain, M=60: {fine['err '+k][59]:.2e},"
          f" M=120: {fine['err '+k][119]:.2e}")
print(f"Dirichlet, M={M_FIXED}: T ~ a^{mesh_power:.2f};"
      f" T(40 meV) = {coarse['Dirichlet'][4, M_FIXED-1]:.2e} coarse,"
      f" {fine['Dirichlet'][4, M_FIXED-1]:.2e} fine")
print(f"WIRE: {LENGTH:.0f} x {WIDTH:.0f} nm, a = {wire['a']} nm, {n_all} states,"
      f" contact block {2*wire['ny']}")
print(f"scatterers {V_SCAT*1e3:.0f} meV, sigma {S_SCAT:.0f} nm, at {CENTRES} nm")
print("mode thresholds (meV):", np.round(wire["offset"][:3] * 1e3, 2))
print("energies (meV):", np.round(WIRE_E * 1e3, 1))
print("T by wave matching:", np.round(exact_T, 4))
print("max |dT|: M, % kept, Neumann, Dirichlet, Neumann+static, Dirichlet+static")
for m in M_LIST:
    print(f"{m:5d} {100*m/n_all:6.1f} " + " ".join(f"{errors[m, k]:.2e}" for k in KINDS))
print(f"unitarity defect, Dirichlet M=60, 40 meV: {unitarity:.1e};"
      f" its T = {cbr(wire, spec['Dirichlet'], E_FERMI, 60)[0]:.4f}")
print(f"density error, M=120: Neumann {100*density_error['Neumann']:.2f} %,"
      f" Dirichlet {100*density_error['Dirichlet']:.2f} %")
for c in CLOSURES:
    print(f"{c}, M=60: mean T {mesh_T[c][0]:.4f} (a=1.2 nm), {mesh_T[c][1]:.4f} (0.6 nm);"
          f" max|dT| at 0.6 nm {mesh_err[c]:.3f}")
print(f"mean T by wave matching: {exact_T.mean():.4f} (1.2 nm), {exact_T2.mean():.4f} (0.6 nm)")
print(f"At 40 meV: T = {T_fermi:.4f}, conductance = {g0*T_fermi:.2f} uS"
      f" (2e^2/h = {g0:.3f} uS)")
print(f"mesh: T at a=0.6 nm = {T_fermi2:.4f}")
print(f"thermal average of T: {thermal_T(4.2):.4f} at 4.2 K, {thermal_T(77.0):.4f} at 77 K")
print(f"nonparabolic shift {shift_np*1e3:.2f} meV (gap {GAP} eV): T = {T_np:.4f}")
print(f"Coulomb scale {shift_c*1e3:.2f} meV (eps_r {EPS_R}): T = {T_c[0]:.4f} (down),"
      f" {T_c[1]:.4f} (up)")
for n in MOBILITY:
    print(f"{n}: mobility {MOBILITY[n]:.0f} cm2/Vs, mean free path {path[n]:.0f} nm,"
          f" length/path {LENGTH/path[n]:.3f}")
print("PASS")
```

Printed output:

```
hbar^2/2m = 0.5687 eV nm^2 (mass 0.067); E_ref = -20 meV
CHAIN: length 60 nm, barrier 40 meV at 24 nm, sigma 4 nm
energies 20 to 60 meV, 9 points; T at 40 meV = 0.6026
meshes: 1000 sites (a=0.060 nm), 2000 sites (a=0.030 nm)
t*missing g, M=80: Neumann -4.6163 (law -4.6112), Dirichlet -0.9199 (law -0.9196)
t*missing g, M=1000: Neumann -0.0684 (law -0.0684), Dirichlet -0.1817 (law -0.1817)
Neumann: states for error<0.02: 91 coarse, 101 fine; order M 60-120: 1.11
Dirichlet: states for error<0.02: 935 coarse, 1895 fine; order M 60-120: 0.00
Neumann+static: states for error<0.02: 13 coarse, 13 fine; order M 60-120: 3.06
Dirichlet+static: states for error<0.02: 120 coarse, 138 fine; order M 60-120: 1.10
Neumann: max|dT| fine chain, M=60: 3.52e-02, M=120: 1.63e-02
Dirichlet: max|dT| fine chain, M=60: 9.24e-01, M=120: 9.24e-01
Neumann+static: max|dT| fine chain, M=60: 1.57e-04, M=120: 1.88e-05
Dirichlet+static: max|dT| fine chain, M=60: 5.02e-02, M=120: 2.35e-02
Dirichlet, M=12: T ~ a^4.06; T(40 meV) = 1.16e-06 coarse, 6.90e-08 fine
WIRE: 60 x 30 nm, a = 1.2 nm, 1200 states, contact block 48
scatterers 80 meV, sigma 5 nm, at ((20.0, 10.0), (40.0, 19.0)) nm
mode thresholds (meV): [ 6.23 24.81 55.46]
energies (meV): [30. 33. 36. 39. 42. 45. 48. 51. 54.]
T by wave matching: [0.8229 0.9379 0.9764 0.865  0.7112 0.6044 0.5406 0.4999 0.4709]
max |dT|: M, % kept, Neumann, Dirichlet, Neumann+static, Dirichlet+static
   30    2.5 6.35e-02 8.61e-01 2.05e-02 8.63e-02
   60    5.0 3.53e-02 7.68e-01 4.84e-03 3.86e-02
  120   10.0 1.55e-02 4.20e-01 1.35e-03 2.30e-02
  240   20.0 4.94e-03 1.96e-01 2.85e-04 7.58e-03
  600   50.0 9.87e-06 5.50e-04 4.34e-07 2.31e-05
 1200  100.0 2.33e-14 4.86e-14 2.18e-14 3.16e-14
unitarity defect, Dirichlet M=60, 40 meV: 4.4e-16; its T = 0.6862
density error, M=120: Neumann 4.00 %, Dirichlet 72.39 %
Neumann, M=60: mean T 0.7248 (a=1.2 nm), 0.7322 (0.6 nm); max|dT| at 0.6 nm 0.056
Dirichlet, M=60: mean T 0.5079 (a=1.2 nm), 0.0552 (0.6 nm); max|dT| at 0.6 nm 0.930
mean T by wave matching: 0.7144 (1.2 nm), 0.7163 (0.6 nm)
At 40 meV: T = 0.8111, conductance = 62.84 uS (2e^2/h = 77.481 uS)
mesh: T at a=0.6 nm = 0.8197
thermal average of T: 0.8114 at 4.2 K, 0.6392 at 77 K
nonparabolic shift 0.93 meV (gap 1.5 eV): T = 0.7623
Coulomb scale 1.86 meV (eps_r 12.9): T = 0.9087 (down), 0.7175 (up)
cold: mobility 100000 cm2/Vs, mean free path 1746 nm, length/path 0.034
room: mobility 8000 cm2/Vs, mean free path 140 nm, length/path 0.430
PASS
```
